# Kink Energy and Correlation Length in a Classical Double-Well Chain: a program that tests the result

```python
"""
Result under test: a classical double-well chain with energy
  sum_i [E0*(x_i^2-1)^2 + K/2*(x_{i+1}-x_i)^2]
has, for wide kinks and low temperature, the correlation length
  xi/a = (d/4)*sqrt(pi/(6*S))*exp(S).
x: displacement divided by its well value u0; a: site spacing;
d = sqrt(K/(2*E0)): kink half-width in sites;
Ek = 4*K/(3*d): continuum kink energy; S = Ek/(kB*T).
Transfer spectra, direct sums and lattice minimization test it.
Energies in the worked example are in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.special import k0


def double_well(x, depth):
    return depth * (x * x - 1)**2


def transfer(beta_depth, beta_coupling, bias=0.0):
    """Eigenpairs of the symmetric transfer kernel, largest first."""
    x = np.linspace(-3, 3, 301)
    step = x[1] - x[0]
    site = double_well(x, beta_depth) - bias * x
    exponent = -(site[:, None] + site[None, :]) / 2
    exponent -= beta_coupling / 2 * (x[:, None] - x[None, :])**2
    kernel = step * np.exp(exponent)
    values, vectors = np.linalg.eigh(kernel)
    return x, kernel, values[::-1], vectors[:, ::-1]


def reduced_parameters(S, d):
    return 3 * S / (8 * d), 3 * d * S / 4


def length_from_values(values):
    return 1 / np.log(values[0] / values[1])


def lattice_length(S, d):
    return length_from_values(transfer(*reduced_parameters(S, d))[2])


def asymptotic_length(S, d):
    return d / 4 * np.sqrt(np.pi / (6 * S)) * np.exp(S)


def continuum_operator(S, d):
    """Gap and central density from a sinc-grid diagonalization."""
    beta_depth, M = reduced_parameters(S, d)
    x = np.linspace(-3, 3, 121)
    step = x[1] - x[0]
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    second = np.where(diff == 0, np.pi**2 / 3,
                      2.0 * (-1.0)**np.abs(diff) / safe**2)
    h = second / (2 * M * step**2) + np.diag(double_well(x, beta_depth))
    values, vectors = np.linalg.eigh(h)
    return values[1] - values[0], vectors[60, 0]**2 / step


def continuum_slope(S, d):
    """Derivative of ln(correlation length) with respect to S."""
    return np.log(continuum_operator(S - 0.5, d)[0]
                  / continuum_operator(S + 0.5, d)[0])


def lattice_kink(depth, coupling, site_centred=False, count=100):
    """Stationary odd kink: right half of the profile and total energy."""
    d = np.sqrt(coupling / (2 * depth))
    offset = 1.0 if site_centred else 0.5
    x = np.tanh((np.arange(count) + offset) / d)
    for _ in range(40):
        first_left = 0.0 if site_centred else -x[0]
        left = np.r_[first_left, x[:-1]]
        right = np.r_[x[1:], 1.0]
        force = 4 * depth * x * (x * x - 1)
        force += coupling * (2 * x - left - right)
        hess = np.diag(4 * depth * (3 * x * x - 1) + 2 * coupling)
        hess -= coupling * (np.eye(count, k=1) + np.eye(count, k=-1))
        if not site_centred:
            hess[0, 0] += coupling
        x = x - np.linalg.solve(hess, force)
    assert np.max(np.abs(force)) < 1e-9 * (depth + coupling)
    energy = 2 * np.sum(double_well(x, depth))
    energy += coupling * np.sum(np.diff(np.r_[x, 1.0])**2)
    if site_centred:
        energy += depth + coupling * x[0]**2
    else:
        energy += 2 * coupling * x[0]**2
    return x, energy


def kink_density(S, d):
    """Completed crossings between x=-0.8 and x=0.8, per site."""
    x, kernel, values, vectors = transfer(*reduced_parameters(S, d))
    ground = np.abs(vectors[:, 0])
    joint = ground[:, None] * kernel * ground[None, :] / values[0]
    inside = np.abs(x) < 0.8
    committor = (x >= 0.8).astype(float)
    matrix = np.diag(joint.sum(axis=1)) - joint
    source = joint[np.ix_(inside, ~inside)] @ committor[~inside]
    committor[inside] = np.linalg.solve(
        matrix[np.ix_(inside, inside)], source)
    change = committor[:, None] - committor[None, :]
    one_way = 0.5 * np.sum(joint * change**2)
    return 2 * one_way


# Correlations on a four-site ring: direct configuration sum.
g = np.linspace(-2.4, 2.4, 31)
q = np.meshgrid(g, g, g, g, indexing="ij", sparse=True)
energy = sum(double_well(q[i], 1.0) + (q[(i + 1) % 4] - q[i])**2
             for i in range(4))
weight = np.exp(-energy)
x, _, lam, vec = transfer(1.0, 2.0)
elements = (vec.T @ (x[:, None] * vec))**2
for r in (1, 2):
    direct = np.sum(weight * q[0] * q[r]) / np.sum(weight)
    spectral = np.sum(elements * np.outer(lam**r, lam**(4 - r)))
    spectral /= np.sum(lam**4)
    assert abs(direct / spectral - 1) < 1e-6

# Asymptotic gap and under-barrier wave function.
gap_ratios = []
for S in (10.0, 20.0):
    gap, centre = continuum_operator(S, 3.0)
    gap_ratios.append(gap * asymptotic_length(S, 3.0))
errors = 1 - np.array(gap_ratios)
assert 0 < errors[1] < 0.07
assert abs(errors[0] / errors[1] - 2) < 0.2
centre_formula = 8 * np.sqrt(3 * 20 / (2 * np.pi)) * np.exp(-20)
centre_ratio = centre / centre_formula
assert abs(centre_ratio - 1) < 0.1

# Leading slope 1-1/(2S): its error must fall as 1/S^2.
# The 25 percent allowance covers the next order in 1/S.
slope_deficits = [1 - 1 / (2 * S) - continuum_slope(S, 3.0)
                  for S in (10.0, 20.0)]
assert 0 < slope_deficits[1] < 0.005
assert abs(slope_deficits[0] / slope_deficits[1] / 4 - 1) < 0.25

# Approach of the lattice spectrum to the continuum spectrum.
scaled_shifts = []
for d in (6.0, 12.0):
    gap, _ = continuum_operator(12.0, d)
    scaled_shifts.append(d*d*np.log(lattice_length(12.0, d) * gap))
assert abs(scaled_shifts[0] - scaled_shifts[1]) < 0.05

# Lattice correction to the energy and to the thermal exponent.
_, energy_six = lattice_kink(1.0, 72.0)
shift_six = 1 - energy_six / (4 * 72 / (3 * 6))
assert abs(shift_six * 30 * 36 - 1) < 0.05
S_values = np.array([12.0, 16.0, 20.0])
log_shift = [np.log(lattice_length(S, 3.0)
                    * continuum_operator(S, 3.0)[0])
             for S in S_values]
design = np.column_stack([np.ones(3), S_values, 1 / S_values])
exponent_shift = np.linalg.solve(design, log_shift)[1]
_, energy_three = lattice_kink(1.0, 18.0)
energy_shift = energy_three / 8 - 1
assert abs(exponent_shift / energy_shift - 1) < 0.10

# A narrow pinned kink has an exponential without sqrt(T).
_, narrow_energy = lattice_kink(1.0, 0.32)
_, narrow_saddle = lattice_kink(1.0, 0.32, True)
narrow_logs = []
for S in (14.0, 18.0):
    beta = S / narrow_energy
    narrow_logs.append(np.log(length_from_values(
        transfer(beta, 0.32 * beta)[2])))
narrow_slope = (narrow_logs[1] - narrow_logs[0]) / 4
assert narrow_saddle > narrow_energy
assert abs(narrow_slope - 1) < 0.01

# Correlation length and the spacing of independently counted kinks.
kink_product = 2 * kink_density(10.0, 3.0) * lattice_length(10.0, 3.0)
assert abs(kink_product - 1) < 0.02

# Worked example: chosen inputs.
a_nm, u0_nm = 0.4, 0.015
E0, K = 20.0, 360.0
mass_u, charge, permittivity, temperature = 50.0, 7.0, 5.0, 300.0
meV = const.e * 1e-3
kT = const.k * temperature / meV
d = np.sqrt(K / (2 * E0))
Ek = 4 * K / (3 * d)
S = Ek / kT
x, _, lam, vec = transfer(E0 / kT, K / kT)
xi_sites = length_from_values(lam)
xi_nm = a_nm * xi_sites
formula_nm = a_nm * asymptotic_length(S, d)
matrix_elements = vec[:, 0] @ (x[:, None] * vec)
moment = abs(matrix_elements[1])
leading_weight = moment**2 / np.sum(matrix_elements**2)
density = kink_density(S, d)

# Local Arrhenius slope: lattice spectrum against continuum operator.
low, high = 0.99 * S, 1.01 * S
apparent = Ek * np.log(lattice_length(high, d)
                       / lattice_length(low, d)) / (high - low)
continuum_apparent = Ek * continuum_slope(S, d)
assert apparent < Ek - kT / 2
assert abs(apparent / continuum_apparent - 1) < 0.02

# Lattice pinning and harmonic quantum correction.
half, lattice_energy = lattice_kink(E0, K)
_, site_energy = lattice_kink(E0, K, True)
pinning = abs(site_energy - lattice_energy)
assert pinning / kT < 1e-3
quantum = const.hbar**2 / (
    mass_u * const.atomic_mass * (u0_nm * 1e-9)**2) / meV
well_quantum = np.sqrt(8 * E0 * quantum)
top_quantum = np.sqrt((8 * E0 + 4 * K) * quantum)


def quantum_excess(profile, thermal):
    n = len(profile)
    hess = np.diag(4 * E0 * (3 * profile**2 - 1) + 2 * K)
    hess -= K * (np.eye(n, k=1) + np.eye(n, k=-1))
    stiffness = np.maximum(np.linalg.eigvalsh(hess), 0)
    y = np.sqrt(stiffness * quantum) / (2 * thermal)
    safe = np.maximum(y, 1e-5)
    return thermal * np.sum(np.log(np.sinh(safe) / safe))


profile = np.r_[-half[::-1], half]
uniform = np.ones_like(profile)
quantum_shift = (quantum_excess(profile, kT)
                 - quantum_excess(uniform, kT))
hot_shift = (quantum_excess(profile, 10 * kT)
             - quantum_excess(uniform, 10 * kT))
hot_formula = -well_quantum**2 * d / (80 * kT)
assert abs(hot_shift / hot_formula - 1) < 0.05

# Dipolar coupling along one chain and between parallel chains.
dipole = charge * const.e * u0_nm * 1e-9
dipole_scale = dipole**2 / (
    4 * np.pi * const.epsilon_0 * permittivity
    * (a_nm * 1e-9)**3) / meV
sites = np.tanh((np.arange(-3000, 3000) + 0.5) / d)
long_range = dipole_scale * sum(
    np.sum((sites[n:] - sites[:-n])**2) / n**3
    for n in range(2, 2001))
n = np.arange(1, 1000001, dtype=float)
chain_couplings = []
for distance in (1.0, 2.0):
    terms = (distance**2 - 2*n*n) / (distance**2 + n*n)**2.5
    lattice_sum = distance**-3 + 2 * np.sum(terms)
    bessel = 16 * np.pi**2 * sum(
        m*m*k0(2*np.pi*m*distance) for m in range(1, 6))
    assert abs(lattice_sum - bessel) < 1e-8
    chain_couplings.append(dipole_scale * lattice_sum)
ratios = lam[1:40] / lam[0]
correlation_sum = np.sum(matrix_elements[1:40]**2
                         * (1 + ratios) / (1 - ratios))
ordering_threshold = kT / (4 * correlation_sum)

# Bias that reduces the correlation length by sqrt(2).
bias = 1 / (2 * xi_sites * moment)
biased_length = length_from_values(transfer(E0/kT, K/kT, bias)[2])
field_ratio = biased_length / xi_sites
assert abs(field_ratio * np.sqrt(2) - 1) < 0.02
field = bias * kT * meV / dipole / 1e8

print(f"Site spacing a = {a_nm:.3f} nm")
print(f"Well displacement u0 = {u0_nm:.3f} nm")
print(f"Well depth E0 = {E0:.1f} meV")
print(f"Coupling K = {K:.1f} meV")
print(f"Ion mass = {mass_u:.1f} u")
print(f"Effective charge = {charge:.1f} e")
print(f"Background relative permittivity = {permittivity:.1f}")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy = {kT:.3f} meV")
print(f"Kink half-width d = {d:.3f} sites")
print(f"Kink half-width = {d*a_nm:.3f} nm")
print(f"Continuum kink energy = {Ek:.3f} meV")
print(f"Lattice kink energy = {lattice_energy:.3f} meV")
print(f"Kink energy / thermal energy S = {S:.4f}")
print(f"lambda1/lambda0 = {lam[1]/lam[0]:.7f}")
print(f"Correlation length, transfer = {xi_nm:.3f} nm")
print(f"Correlation length, formula = {formula_nm:.3f} nm")
print(f"Formula / transfer = {formula_nm/xi_nm:.4f}")
print(f"Leading correlation weight = {leading_weight:.4f}")
print(f"Mean kink spacing = {a_nm/density:.3f} nm")
print(f"2*density*xi, example = {2*density*xi_sites:.5f}")
print(f"Apparent Arrhenius energy = {apparent:.3f} meV")
print(f"Same, continuum operator = {continuum_apparent:.3f} meV")
print(f"Ek - kT/2 = {Ek-kT/2:.3f} meV")
for T in (200, 250, 300, 350, 400):
    s = Ek * meV / (const.k * T)
    exact = a_nm * lattice_length(s, d)
    approx = a_nm * asymptotic_length(s, d)
    print(f"T={T} K: S={s:.3f}; transfer={exact:.2f} nm; "
          f"formula={approx:.2f} nm")
print(f"Continuum gap / formula, S=10: {gap_ratios[0]:.5f}")
print(f"Continuum gap / formula, S=20: {gap_ratios[1]:.5f}")
print(f"Central density / formula, S=20: {centre_ratio:.5f}")
print(f"Leading slope minus computed, S=10: {slope_deficits[0]:.6f}")
print(f"Leading slope minus computed, S=20: {slope_deficits[1]:.6f}")
print(f"d^2 ln(lattice/continuum length), d=6: "
      f"{scaled_shifts[0]:.5f}")
print(f"d^2 ln(lattice/continuum length), d=12: "
      f"{scaled_shifts[1]:.5f}")
print(f"Relative lattice energy shift, d=3: {energy_shift:.6f}")
print(f"Fitted exponent shift, d=3: {exponent_shift:.6f}")
print(f"Narrow-kink slope / lattice energy, d=0.4: "
      f"{narrow_slope:.5f}")
print(f"2*density*xi, S=10: {kink_product:.5f}")
print(f"Pinning energy = {pinning:.2e} meV")
print(f"Well vibration quantum = {well_quantum:.3f} meV")
print(f"Highest vibration quantum = {top_quantum:.3f} meV")
print(f"Quantum kink free-energy shift = {quantum_shift:.3f} meV")
print(f"Quantum factor on xi, fixed prefactor = {np.exp(quantum_shift/kT):.4f}")
print(f"Long-range dipolar kink shift = {long_range:.3f} meV")
print(f"Dipolar factor on xi, fixed profile and prefactor = {np.exp(long_range/kT):.3f}")
print(f"Interchain coupling at a = {chain_couplings[0]:.4f} meV")
print(f"Interchain coupling at 2a = {chain_couplings[1]:.5f} meV")
print(f"Mean-field ordering threshold, no intrachain dipoles = "
      f"{ordering_threshold:.5f} meV")
print(f"Bias field for xi/sqrt(2) = {field:.5f} MV/cm")
print(f"Biased / unbiased length = {field_ratio:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
Site spacing a = 0.400 nm
Well displacement u0 = 0.015 nm
Well depth E0 = 20.0 meV
Coupling K = 360.0 meV
Ion mass = 50.0 u
Effective charge = 7.0 e
Background relative permittivity = 5.0
Temperature = 300 K
Thermal energy = 25.852 meV
Kink half-width d = 3.000 sites
Kink half-width = 1.200 nm
Continuum kink energy = 160.000 meV
Lattice kink energy = 159.398 meV
Kink energy / thermal energy S = 6.1891
lambda1/lambda0 = 0.9925673
Correlation length, transfer = 53.616 nm
Correlation length, formula = 42.529 nm
Formula / transfer = 0.7932
Leading correlation weight = 0.9464
Mean kink spacing = 113.105 nm
2*density*xi, example = 0.94808
Apparent Arrhenius energy = 139.556 meV
Same, continuum operator = 139.669 meV
Ek - kT/2 = 147.074 meV
T=200 K: S=9.284; transfer=883.64 nm; formula=766.63 nm
T=250 K: S=7.427; transfer=161.13 nm; formula=133.87 nm
T=300 K: S=6.189; transfer=53.62 nm; formula=42.53 nm
T=350 K: S=5.305; transfer=25.17 nm; formula=18.97 nm
T=400 K: S=4.642; transfer=14.64 nm; formula=10.45 nm
Continuum gap / formula, S=10: 0.89359
Continuum gap / formula, S=20: 0.94900
Central density / formula, S=20: 1.02110
Leading slope minus computed, S=10: 0.013160
Leading slope minus computed, S=20: 0.002794
d^2 ln(lattice/continuum length), d=6: 0.12355
d^2 ln(lattice/continuum length), d=12: 0.13038
Relative lattice energy shift, d=3: -0.003760
Fitted exponent shift, d=3: -0.003776
Narrow-kink slope / lattice energy, d=0.4: 1.00061
2*density*xi, S=10: 0.99840
Pinning energy = 6.94e-07 meV
Well vibration quantum = 24.383 meV
Highest vibration quantum = 77.105 meV
Quantum kink free-energy shift = -8.015 meV
Quantum factor on xi, fixed prefactor = 0.7334
Long-range dipolar kink shift = 52.786 meV
Dipolar factor on xi, fixed profile and prefactor = 7.705
Interchain coupling at a = 7.2192 meV
Interchain coupling at 2a = 0.00957 meV
Mean-field ordering threshold, no intrachain dipoles = 0.02954 meV
Bias field for xi/sqrt(2) = 0.01017 MV/cm
Biased / unbiased length = 0.70719
ALL CHECKS PASSED
```
